# Space-charge-limited current from a small electrode: does its radius matter?

**Question.** A conducting AFM tip touches the flat face of a thick rubrene crystal and injects holes. For plane contacts a distance $L$ apart I know the trap-free space-charge limit $J=\frac{9}{8}\varepsilon\mu V^2/L^3$. What replaces it when the injecting electrode is a thin wire or a small sphere of radius $a$, and the collecting electrode is a concentric surface of radius $b\gg a$? Does the current depend on $a$, and what does the result give for the tip?

---

**Answer.** In the limit $a/b\to0$ at fixed $V$ and $b$, the laws are

$$
I'=\frac{2\pi\varepsilon\mu V^2}{b^2}\quad\text{(cylinder, per unit length)},\qquad
I=\frac{3\pi}{2}\,\frac{\varepsilon\mu V^2}{b}\quad\text{(full sphere)} .
$$

Neither contains $a$. The first correction is of relative order $a/b$ for the cylinder, but $\sqrt{a/b}$ for the sphere. A tip that injects into a half-space carries half the current of the full sphere.

## Premises and conventions

1. The state is steady. Holes are the sole mobile carriers, with charge density $\rho>0$. There are no traps and no fixed charge.
2. The permittivity $\varepsilon$ and the mobility $\mu$ are constant and isotropic. Current flows by drift, $J=\rho\mu E$, and diffusion is left out.
3. The inner electrode at $r=a$ supplies as many holes as the current requires, and the field vanishes there: $E(a)=0$.
4. The electrodes are coaxial cylinders or concentric spheres with radii $a<b$. The field $E$ and the current are counted positive outward, and $V=\int_a^b E\,dr>0$ is the potential of the inner electrode minus that of the outer one.

The symbol $I'$ denotes current per unit length of the cylinder, and $I$ the total current of the sphere. I write $s=a/b$ throughout.

## Cylinder: the field

The same current crosses every coaxial surface, so

$$
I'=2\pi r\,\rho\mu E .
$$

Gauss's law in cylindrical symmetry reads

$$
\frac1r\frac{d(rE)}{dr}=\frac{\rho}{\varepsilon}.
$$

Substituting $\rho=I'/(2\pi\mu\,rE)$ and multiplying by $r\,(rE)$ gives

$$
(rE)\,\frac{d(rE)}{dr}=\frac{I'}{2\pi\varepsilon\mu}\,r .
$$

The left side is half the derivative of $(rE)^2$. Integration from $a$, where $rE=0$, yields

$$
(rE)^2=\frac{I'}{2\pi\varepsilon\mu}\,(r^2-a^2).
$$

The positive root applies, because positive charge makes $rE$ grow from zero:

$$
E(r)=\sqrt{\frac{I'}{2\pi\varepsilon\mu}}\;\frac{\sqrt{r^2-a^2}}{r}.
$$

## Cylinder: the voltage

With $x=r/b$ the voltage becomes

$$
V=b\,\sqrt{\frac{I'}{2\pi\varepsilon\mu}}\;g(s),\qquad
g(s)=\int_s^1\frac{\sqrt{x^2-s^2}}{x}\,dx .
$$

Let $w=\sqrt{1-s^2/x^2}$, which is the integrand itself. It runs from $0$ at $x=s$ to $\sqrt{1-s^2}$ at $x=1$, and $x=s/\sqrt{1-w^2}$. Integration by parts gives

$$
g(s)=\big[x\,w\big]_{x=s}^{x=1}-\int x\,dw
=\sqrt{1-s^2}-s\int_0^{\sqrt{1-s^2}}\frac{dw}{\sqrt{1-w^2}}
=\sqrt{1-s^2}-s\arccos s .
$$

The last step uses $\arcsin\sqrt{1-s^2}=\arccos s$ for $0\le s\le1$. Solving for the current gives, for any $a<b$,

$$
I'=\frac{2\pi\varepsilon\mu V^2}{b^2\,g(s)^2}.
$$

As $s\to0$, $g(s)=1-\frac{\pi}{2}s+O(s^2)\to1$, and therefore

$$
\boxed{\,I'\to\frac{2\pi\varepsilon\mu V^2}{b^2}\,}
$$

## Sphere: the field

Current conservation and Gauss's law now read

$$
I=4\pi r^2\rho\mu E,\qquad \frac1{r^2}\frac{d(r^2E)}{dr}=\frac{\rho}{\varepsilon}.
$$

Put $u=r^2E$. The first equation gives $\rho=I/(4\pi\mu u)$, and the second becomes

$$
u\,\frac{du}{dr}=\frac{I}{4\pi\varepsilon\mu}\,r^2 .
$$

Integrating from $u(a)=0$ gives $\frac12u^2=I(r^3-a^3)/(12\pi\varepsilon\mu)$, or

$$
(r^2E)^2=\frac{I}{6\pi\varepsilon\mu}\,(r^3-a^3),\qquad
E(r)=\sqrt{\frac{I}{6\pi\varepsilon\mu}}\;\frac{\sqrt{r^3-a^3}}{r^2}.
$$

## Sphere: the voltage

With $x=r/b$ again,

$$
V=2\sqrt{b}\,\sqrt{\frac{I}{6\pi\varepsilon\mu}}\;h(s),\qquad
h(s)=\frac12\int_s^1\frac{\sqrt{x^3-s^3}}{x^2}\,dx .
$$

The factor 2 is taken out so that $h(0)=\frac12\int_0^1x^{-1/2}dx=1$. Squaring and solving for the current gives

$$
I=\frac{3\pi}{2}\,\frac{\varepsilon\mu V^2}{b\,h(s)^2}.
$$

It remains to find how $h$ approaches 1. Let $w=\sqrt{1-s^3/x^3}$. Then the integrand is $x^{-1/2}w$, and $\sqrt{x}=\sqrt{s}\,(1-w^2)^{-1/6}$. Integration by parts with $x^{-1/2}dx=d(2\sqrt x)$ gives

$$
h(s)=\big[\sqrt{x}\,w\big]_{x=s}^{x=1}-\int\sqrt{x}\,dw
=\sqrt{1-s^3}-\sqrt{s}\int_0^{\sqrt{1-s^3}}(1-w^2)^{-1/6}\,dw .
$$

The integral stays finite when its upper end goes to 1. Its value there follows from the substitution $t=w^2$ and the beta function:

$$
\kappa=\int_0^1(1-w^2)^{-1/6}dw=\frac12\,B\!\left(\tfrac12,\tfrac56\right)
=\frac{\sqrt\pi}{2}\,\frac{\Gamma(5/6)}{\Gamma(4/3)} .
$$

Numerically $\kappa=$ 1.120.

The piece of the integral between $W=\sqrt{1-s^3}$ and 1 is small. There $1-w^2\ge1-w$, so the piece is at most $\frac65(1-W)^{5/6}$. Since $1-W\le1-W^2=s^3$, this is at most $\frac65s^{5/2}$. Together with $\sqrt{1-s^3}=1+O(s^3)$ this gives

$$
h(s)=1-\kappa\sqrt{s}+O(s^3).
$$

Hence $h\to1$ as $s\to0$, and

$$
\boxed{\,I\to\frac{3\pi}{2}\,\frac{\varepsilon\mu V^2}{b}\,}
$$

Expanding $1/h^2$ shows the leading correction:

$$
I=\frac{3\pi}{2}\frac{\varepsilon\mu V^2}{b}\left[1+2\kappa\sqrt{\frac ab}+O\!\left(\frac ab\right)\right].
$$

To halve this leading correction, $a/b$ must be reduced by a factor of four. For the cylinder the corresponding bracket is $1+\pi a/b+O(a^2/b^2)$, and reducing $a/b$ by a factor of two suffices.

## Why the small radius drops out

Insert the limiting currents into the fields and set $a=0$:

$$
E_{\rm cyl}=\frac Vb,\qquad E_{\rm sph}=\frac{V}{2\sqrt{b\,r}} .
$$

The cylindrical field is uniform. The spherical field diverges at the centre, but it is integrable. The voltage dropped between the centre and radius $r$ is $V\,r/b$ in the cylinder and $V\sqrt{r/b}$ in the sphere. Both vanish as $r\to0$, so the region next to a very small electrode takes a vanishing share of the voltage. The same two expressions, taken at $r\sim a$, reproduce the orders $a/b$ and $\sqrt{a/b}$ of the corrections.

Gauss's law gives the charge densities that belong to these fields:

$$
\rho_{\rm cyl}=\frac{\varepsilon V}{b\,r},\qquad
\rho_{\rm sph}=\frac{3\varepsilon V}{4\sqrt b\;r^{3/2}} .
$$

In the sphere, $4\pi r^2\rho\mu E$ is then $\frac{3\pi}{2}\varepsilon\mu V^2/b$ at every $r$, as current conservation demands.

## Two checks

**Charge and transit time.** In a steady state the stored charge equals the current times the transit time $\tau=\int_0^b dr/(\mu E)$. The limiting fields give

$$
\tau_{\rm cyl}=\frac{b^2}{\mu V},\qquad \tau_{\rm sph}=\frac43\,\frac{b^2}{\mu V}.
$$

The products with the boxed currents are $2\pi\varepsilon V$ per unit length and $2\pi\varepsilon bV$. Gauss's law at the outer electrode gives the same charges: $2\pi b\,\varepsilon E_{\rm cyl}(b)=2\pi\varepsilon V$ and $4\pi b^2\varepsilon E_{\rm sph}(b)=2\pi\varepsilon bV$.

**Thin shell.** Let $b=a+L$ with $L\ll a$, and let $y=r-a$. Then $r^2-a^2\approx2ay$ and $r^3-a^3\approx3a^2y$. With $J=I'/(2\pi a)$ or $J=I/(4\pi a^2)$, both finite-$a$ fields become

$$
E=\sqrt{\frac{2Jy}{\varepsilon\mu}} ,\qquad
V=\frac23\sqrt{\frac{2J}{\varepsilon\mu}}\;L^{3/2}.
$$

Solving for $J$ returns the planar law $J=\frac98\varepsilon\mu V^2/L^3$ quoted in the question.

## From the sphere to a tip on a flat face

Three further premises turn the sphere into a model of the tip:

- The contact is a hemisphere of radius $a$ set into the flat face.
- The collecting electrode is a concentric hemisphere whose radius $b$ is set equal to the crystal thickness.
- On the free part of the face, neither the field inside the crystal nor the current has a component normal to the face.

The radial solution meets the third condition, since a radial vector on a plane through the centre lies in that plane. The local equations and the boundary values at $a$ and $b$ are unchanged, so $E(r)$ and $\rho(r)$ at given $V$ are those of the full sphere. The current crosses half the area:

$$
I_{\rm tip}=\frac{3\pi}{4}\,\frac{\varepsilon\mu V^2}{b\,h(a/b)^2}
\;\to\;\frac{3\pi}{4}\,\frac{\varepsilon\mu V^2}{b}\qquad(a/b\to0).
$$

## Numerical illustration: conducting AFM tip on a thick rubrene crystal

Take a tip radius $a=$ 20 nm, a crystal thickness $b=$ 50 µm and a voltage $V=$ 10 V. The crystal is represented by a model medium with an assumed relative permittivity of 3 and an assumed isotropic hole mobility of 1 cm²/(V s). The currents below are therefore those of the model.

The limiting law gives

$$
I_{\rm tip}\to\frac{3\pi}{4}\frac{\varepsilon\mu V^2}{b},
$$

which is 12.5 nA.

For the finite radius, $\sqrt{a/b}=$ 0.0200 and $h(a/b)=$ 0.9776. The factor $1/h^2=$ 1.046 raises the current to 13.1 nA.

Doubling the tip radius at the same voltage and thickness raises this current by 1.9 percent, whereas doubling $b$ in the limiting law halves the current.